# When linear finite elements lose positivity in dopant diffusion

A dopant simulation returns a negative concentration at a few nodes. One must decide whether to shorten the time step, set the negative values to zero, or change the mesh. If the cause is an edge facing two large angles, shorter steps do not remove it and clipping creates dopant. Within the standard linear finite-element method, the remedy is to change the shape of the triangles. A four-node example shows why.

## The discrete equations

Consider diffusion in a closed two-dimensional region,

\[
\frac{\partial C}{\partial t}=\nabla\cdot(D\nabla C),
\]

with no flux through the boundary and a scalar \(D>0\). The true solution stays nonnegative if it starts so, because diffusion carries dopant into a minimum and not out of it.

Write \(C=\sum_j C_j\phi_j\), where the hat function \(\phi_j\) is linear on each triangle, one at node \(j\) and zero at the other nodes. Multiply the equation by \(\phi_i\) and integrate by parts. The boundary term vanishes, leaving

\[
\sum_j M_{ij}\frac{dC_j}{dt}=-\sum_jK_{ij}C_j,
\]
\[
M_{ij}=\int\phi_i\phi_j\,dA,\qquad K_{ij}=\int D\,\nabla\phi_i\cdot\nabla\phi_j\,dA .
\]

Lumping replaces \(M\) by the diagonal matrix of its row sums. Since the hats add to one, the row sum is \(m_i=\int\phi_i\,dA\), which is one third of the area of the triangles meeting at \(i\). For the same reason the gradients add to zero, so every row of \(K\) sums to zero. Lumped mass is used until stated otherwise.

A positive off-diagonal \(K_{ij}\) has the wrong sign: dopant at \(j\) then lowers the concentration at \(i\).

## The coupling across one triangle

Take a triangle with vertices \(i,j,k\) and angle \(\theta\) at \(k\), opposite the edge \(ij\). The gradient of \(\phi_i\) is perpendicular to side \(jk\), points towards \(i\), and has length \(1/h_i\), where \(h_i\) is the height of \(i\) above that side. The gradient of \(\phi_j\) is built likewise on side \(ik\). These two inward normals enclose the angle \(180^\circ-\theta\), so

\[
\nabla\phi_i\cdot\nabla\phi_j=-\frac{\cos\theta}{h_ih_j}.
\]

With side lengths \(\ell_{ik}\) and \(\ell_{jk}\), the heights are \(h_i=\ell_{ik}\sin\theta\) and \(h_j=\ell_{jk}\sin\theta\), and the area is \(\tfrac12\ell_{ik}\ell_{jk}\sin\theta\). The triangle therefore contributes

\[
-D\,\frac{\cos\theta}{\ell_{ik}\ell_{jk}\sin^2\theta}\,
\frac{\ell_{ik}\ell_{jk}\sin\theta}{2}
=-\frac D2\cot\theta .
\]

An acute angle gives the right sign and an obtuse angle the wrong one. The lengths have cancelled, so only the shape matters.

## A kite that produces negative dopant

Place \(A\) and \(B\) at \(x=-20\) and \(20\) nm on the \(x\) axis, and \(P\) and \(Q\) at \(y=10\) and \(-10\) nm on the \(y\) axis. Draw the diagonal \(AB\), giving triangles \(ABP\) and \(ABQ\). Let \(D=1.5\ \mathrm{nm^2/s}\), a rough value for boron in silicon near 1000 °C.

Half of the angle \(\gamma\) at \(P\) has tangent \(20/10=2\). Hence \(\tan\gamma=4/(1-4)=-4/3\), \(\cot\gamma=-0.75\) and \(\gamma=126.87^\circ\). The angle at \(Q\) is equal, and the two sum to \(253.74^\circ\). The angle \(ABP\), opposite \(AP\), has cotangent \(20/10=2\). Therefore

\[
K_{AB}=-\frac{1.5}{2}(-0.75-0.75)=+1.125\ \mathrm{nm^2/s},
\]
\[
K_{AP}=-\frac{1.5}{2}(2)=-1.5\ \mathrm{nm^2/s}.
\]

By symmetry all four outer edges have the coupling \(-1.5\). Nodes \(P\) and \(Q\) share no triangle, so \(K_{PQ}=0\). Zero row sums give \(K_{AA}=-(1.125-1.5-1.5)=1.875\) and \(K_{PP}=3\), in the same unit. Each triangle has area \(200\ \mathrm{nm^2}\), so \(m_A=m_B=400/3=133.33\) and \(m_P=m_Q=200/3=66.67\ \mathrm{nm^2}\).

Start with \(C_A=C_0=10^{18}\ \mathrm{cm^{-3}}\) and zero at the other nodes. This is a nonnegative function, yet at the first instant

\[
\frac{dC_B}{dt}=-\frac{K_{BA}}{m_B}C_0
=-\frac{1.125}{133.33}\,10^{18}
=-8.44\times10^{15}\ \mathrm{cm^{-3}/s}.
\]

Node \(B\) is empty and its concentration falls.

To follow it further, note that \(P\) and \(Q\) start equal and obey the same equation, so both have one value \(p\). Define \(d=C_A-C_B\) and \(s=(C_A+C_B)/2\). Subtracting and averaging the equations of \(A\) and \(B\) gives

\[
m_A\dot d=-(1.875-1.125)d=-0.75\,d,
\]
\[
m_A\dot s=-3(s-p),\qquad m_P\dot p=3(s-p).
\]

The first equation gives \(d=C_0e^{-\lambda_1t}\), with \(\lambda_1=0.75/133.33=0.005625\ \mathrm{s^{-1}}\). Dividing the other two by their masses and subtracting gives \(s-p=\tfrac12C_0e^{-\lambda_2t}\), with

\[
\lambda_2=3\left(\frac1{133.33}+\frac1{66.67}\right)=0.0675\ \mathrm{s^{-1}}.
\]

Adding them shows that \(m_As+m_Pp\) keeps its initial value \(\tfrac12m_AC_0\). With \(w=m_A/(m_A+m_P)=2/3\),

\[
s=\frac{(m_As+m_Pp)+m_P(s-p)}{m_A+m_P}
=\frac{C_0}{2}\left[w+(1-w)e^{-\lambda_2t}\right].
\]

Since \(C_B=s-d/2\),

\[
\frac{C_B}{C_0}=\frac12\left[w+(1-w)e^{-\lambda_2t}-e^{-\lambda_1t}\right].
\]

The derivative vanishes when \(\lambda_1e^{-\lambda_1t}=(1-w)\lambda_2e^{-\lambda_2t}\), which has the single solution

\[
t_{\min}=\frac{\ln[(1-w)\lambda_2/\lambda_1]}{\lambda_2-\lambda_1}
=\frac{\ln4}{0.061875}=22.4\ \mathrm{s}.
\]

The curve falls at first and ends at \(w/2=1/3\), so this point is its minimum. There \(C_B=-7.07\times10^{16}\ \mathrm{cm^{-3}}\), or \(-7.07\,\%\) of \(C_0\). It becomes positive again after 71.4 s.

## What does not reveal or cure the fault

**Dose and stability.** \(K\) is symmetric with zero row sums, so its column sums vanish too and \(\sum_i m_iC_i\) is conserved. Moreover \(\sum_{ij}C_iK_{ij}C_j=\int D|\nabla C|^2dA\ge0\), so no mode grows. A conserved dose and a stable run are compatible with negative concentrations.

**Clipping.** Setting \(C_B\) to zero at 22.4 s adds the dose \(0.0707\,m_BC_0\). Since \(m_B=m_A\), that is 7.07 % of the whole dose \(m_AC_0\).

**Shorter steps.** A backward Euler step \(\tau\) replaces each factor \(e^{-\lambda t}\) by \(1/(1+\lambda\tau)\). After one step from the pulse,

\[
\frac{C_B}{C_0}=\frac12\left[w+\frac{1-w}{1+\lambda_2\tau}-\frac1{1+\lambda_1\tau}\right].
\]

Multiply the bracket by the positive product \((1+\lambda_1\tau)(1+\lambda_2\tau)\). The constant terms cancel, and what remains is

\[
\tau\left[\lambda_1-(1-w)\lambda_2+w\lambda_1\lambda_2\tau\right].
\]

The result is thus negative for steps below

\[
\tau^*=\frac{(1-w)\lambda_2-\lambda_1}{w\lambda_1\lambda_2}=66.7\ \mathrm{s}.
\]

One step of 10 s gives \(C_B/C_0=-0.041\), while one step of 100 s gives \(+0.035\). Repeated 1 s steps reach \(-0.069\), close to the \(-0.071\) of exact time integration. A long step can hide the wrong sign, and shortening it brings the negative value out.

**Refinement without a change of shape.** Join the midpoints of each triangle's sides, cutting it into four similar triangles. The angles survive, and so does the largest coupling, \(+1.125\ \mathrm{nm^2/s}\). Over single-node pulses at all nodes of this refined mesh, sampled at 60 times between 0.01 and 300 s, the lowest value was \(-0.076\) of the pulse height. A finer time grid gives \(-0.077\), and the next two refinements give \(-0.075\). These pulses narrow with the mesh. For a fixed smooth profile, sufficient refinement does shrink the negative values, because the numerical solution converges. The first refinements can still deepen them, and the wrong-signed coupling remains.

**Smooth data.** With \(C_B=0\) and \(C_P=C_Q\), the rate at \(B\) is proportional to \(-1.125\,C_A+3\,C_P\). Node \(B\) falls if \(C_P/C_A<0.375\). A linear profile from \(A\) to \(B\) has the ratio 0.5 and causes no initial fall. A run with gentle profiles may therefore stay positive on a mesh that fails at a steep front.

## The general statement

Let \(D_1\) and \(D_2\) be the constant diffusivities of the two triangles sharing an interior edge \(ij\), and \(\alpha\) and \(\beta\) their angles opposite that edge. Adding the two contributions,

\[
K_{ij}=-\frac12\left(D_1\cot\alpha+D_2\cot\beta\right).
\]

For \(D_1=D_2=D\), a common denominator gives

\[
K_{ij}=-\frac D2\,
\frac{\cos\alpha\sin\beta+\cos\beta\sin\alpha}{\sin\alpha\sin\beta}
=-\frac D2\,\frac{\sin(\alpha+\beta)}{\sin\alpha\sin\beta}.
\]

Both sines in the denominator are positive, and \(\alpha+\beta\) lies between 0 and \(360^\circ\). Hence \(K_{ij}>0\) exactly when \(\alpha+\beta>180^\circ\). At \(180^\circ\), as for the diagonal of a rectangle, the coupling is zero. A boundary edge has one opposite angle, and its coupling is wrong-signed when that angle exceeds \(90^\circ\).

For unequal \(D\) the angle sum no longer decides. If \(\alpha\) is obtuse and \(\beta\) acute, the sign is wrong when \(D_1|\cot\alpha|>D_2\cot\beta\). A large \(D_2\) can rescue a bad edge and a large \(D_1\) can spoil a good one. If both angles are obtuse, as in the kite, no positive pair of diffusivities helps.

The consequence for positivity is this. **With lumped mass and exact time integration, all nonnegative nodal data stay nonnegative at all times if and only if \(K_{ij}\le0\) for every \(i\ne j\). The same condition is necessary and sufficient for backward Euler to preserve nonnegativity for every step length.**

*Sufficiency.* Let \(C_i\ge0\) be the old values and \(C_i^+\) the new ones after a backward Euler step. The new values exist and are unique, because the lumped mass matrix plus \(\tau K\) is positive definite. Zero row sums allow the step to be written as

\[
m_i(C_i^+-C_i)=\tau\sum_{j\ne i}(-K_{ij})(C_j^+-C_i^+).
\]

Choose the node \(i\) with the smallest new value. Every difference on the right is nonnegative, and so is every factor \(-K_{ij}\). Hence \(C_i^+\ge C_i\ge0\), and the other new values are at least as large. For exact integration to time \(t\), take \(n\) steps of length \(t/n\) and let \(n\to\infty\). The steps converge to the exact solution, and a limit of nonnegative numbers is nonnegative.

*Necessity.* Suppose \(K_{ij}>0\) for some pair. Put a unit pulse at \(j\) and zero elsewhere. Then \(dC_i/dt=-K_{ij}/m_i<0\) at the start, so \(C_i\) becomes negative. A backward Euler step gives \(C_i^+=-\tau K_{ij}/m_i+O(\tau^2)\), which is negative for all sufficiently small \(\tau\). This completes the proof.

## Changing the mesh

The angles of a convex quadrilateral sum to \(360^\circ\). If the two facing one diagonal exceed \(180^\circ\) together, the two facing the other diagonal sum to less. Exchanging the diagonals therefore turns a wrong-signed coupling into a right-signed one, for equal \(D\).

In the kite, the angles facing \(PQ\) sum to \(106.26^\circ\), and the new couplings are \(K_{PQ}=-1.125\) and \(K_{AP}=-0.375\ \mathrm{nm^2/s}\). With the same nodes, pulse height and \(D\), \(C_B/C_0\) at 22.4 s is now \(+0.006\). The pulse dose differs, because the flip changes \(m_A\) to \(66.67\ \mathrm{nm^2}\).

The flip also acts on the outer edges. The angle facing \(AP\) rises from \(26.57^\circ\) to \(63.43^\circ\), so in a larger mesh the neighbouring edges must be checked again. For equal \(D\), a Delaunay mesh settles the interior edges. No node lies inside the circumcircle of any triangle, so for an edge with opposite angle \(\alpha\) on one side, the node across the edge lies on or outside the circle. By the inscribed-angle theorem it sees the edge at no more than \(180^\circ-\alpha\). This guarantee holds for triangles and one common \(D\). A concentration-dependent \(D\) differs between neighbouring triangles and can spoil edges whose angle sum is near \(180^\circ\). In three dimensions the Delaunay property does not fix the sign for linear tetrahedra: for 150 random points in a cube, about a third of the interior edges had a positive coupling.

Boundary edges remain. A Delaunay mesh of 60 random points in a square had no wrong-signed interior edge but 7 wrong-signed boundary edges. An obtuse angle facing a boundary edge can be split by a new node at the foot of its perpendicular on that edge. This makes two right triangles, after which the adjacent edges need checking.

A silicon–oxide interface with segregation needs the same care. The concentration jumps there, so each interface node carries one value per material, and an interface edge is a boundary edge for each side. Its angles must satisfy the \(90^\circ\) condition separately. An exchange flux \(k(C_{\rm Si}-m_{\rm s}C_{\rm ox})\) out of the silicon, with \(k,m_{\rm s}>0\) and lumped at the nodes, does no harm: each material's value enters the other's equation as a gain.

## A good mesh with consistent mass

If the full matrix \(M\) is kept, good angles are not enough. At the midpoint of edge \(ij\) the product \(\phi_i\phi_j\) is \(1/4\), and at the other two midpoints of the triangle it is zero. The midpoint rule is exact for quadratics, so each shared triangle contributes \((\text{area}/3)(1/4)=\text{area}/12\) to \(M_{ij}\). Backward Euler solves

\[
\sum_jN_{ij}C_j^+=b_i,\qquad N=M+\tau K,\qquad b_i=\sum_jM_{ij}C_j\ge0,
\]

and the positive \(M_{ij}\) outweighs \(\tau K_{ij}\) when \(\tau\) is small. On the flipped kite, one 1 s step from the pulse gives \(C_B/C_0=-0.010\).

Suppose instead that all off-diagonal \(N_{ij}\le0\). The rows of \(N\) sum to \(m_i\), so at the node with the smallest new value

\[
b_i=m_iC_i^++\sum_{j\ne i}N_{ij}(C_j^+-C_i^+)\le m_iC_i^+,
\]

and \(C_i^+\ge b_i/m_i\ge0\). If \(K_{ij}<0\) on every edge, it is thus sufficient that \(\tau\ge M_{ij}/|K_{ij}|\) on each of them. For the flipped kite, \(PQ\) requires \(33.33/1.125=29.6\) s and the outer edges \(16.67/0.375=44.4\) s, so any step of at least 44.5 s suffices. Here a lower bound on the step appears, which lumping removes.

## The numbers beside a real anneal

The kite is a test cell, coarse for a shallow junction, and \(10^{18}\ \mathrm{cm^{-3}}\) is far below source and drain doping, which is roughly \(10^{20}\ \mathrm{cm^{-3}}\). With a rough intrinsic carrier density of \(7\times10^{18}\ \mathrm{cm^{-3}}\), and \(D\) taken proportional to the hole density, the hole and field factors at \(C_0\) multiply \(D\) by 1.15. Applied everywhere, this moves the minimum from 22.4 to 19.5 s. That overstates the shift, because the factor is smaller where the concentration is lower. Of the neglected effects estimated here, implant damage shifts the time most: an assumed enhancement of 100 moves it to 0.22 s. A temperature 10 K higher raises \(D\) by about 28 %. A common factor in \(D\) rescales time and leaves the depth of the minimum unchanged, because \(D\) and \(t\) enter as a product. If oxide surrounded all four sides, a continuum estimate with rough values for its diffusivity and for segregation gives an uptake of about 7 % of a uniformly spread dose by 22.4 s, and the minimum changes from \(-0.071\) to \(-0.068\) if this loss is applied at a constant rate, or to \(-0.0685\) if the diffusion in the oxide is resolved. The diffusion length \(\sqrt{Dt}\) in the oxide, with the oxide's own diffusivity, is then only about 0.08 nm, less than a bond length, so the estimate shows no more than that the loss is small. For a device 1000 nm wide the pulse holds 133 atoms, with a counting noise of about 9 %. That noise is similar in size to the negative value at \(B\), but a count of atoms cannot be negative. The inputs and further values are in the numerical output.

## Table of computed values

```
Diffusivity D (rough input): 1.50 nm^2/s = 1.50e-14 cm^2/s
Pulse at A: 1.0e+18 cm^-3
Nodes A, B: x = -20, 20 nm, y = 0
Nodes P, Q: y = 10, -10 nm, x = 0
Angle at P and at Q: 126.87 deg
Opposite-angle sum for AB: 253.74 deg
Angle ABP: 26.57 deg
K_AB: +1.1250 nm^2/s
K_AP: -1.5000 nm^2/s
K_AA: +1.8750 nm^2/s
Lumped masses m_A, m_P: 133.33, 66.67 nm^2
Initial rate at B: -8.437e+15 cm^-3/s
lambda1, lambda2: 0.005625, 0.067500 1/s
Weight w: 0.6667
Time of minimum at B: 22.40 s
Minimum C_B: -7.073e+16 cm^-3 = -7.07 % of C0
C_B positive again after: 71.37 s
Final uniform C: 3.333e+17 cm^-3
Backward Euler limit tau*: 66.67 s
C_B/C0 after one step of 1 s: -0.00774
C_B/C0 after one step of 10 s: -0.04054
C_B/C0 after one step of 30 s: -0.03938
C_B/C0 after one step of 100 s: +0.03484
Lowest C_B/C0 with repeated 1 s steps: -0.06905
B falls if C_P/C_A is below: 0.3750
Refined mesh, largest coupling: +1.1250 nm^2/s
Refined mesh, lowest C/C0 on time grid, any pulse: -0.0764
Flipped: angle sum for PQ 106.26 deg
Flipped: K_PQ, K_AP -1.1250, -0.3750 nm^2/s
Flipped: angle AQP 63.43 deg
Flipped: m_A, m_P 66.67, 133.33 nm^2
Flipped: C_B/C0 at 22.40 s +0.00646
Flipped, consistent mass, one 1 s step: C_B/C0 -0.01007
Flipped, consistent mass, sufficient step: 44.44 s
Random quads: wrong-signed 164 of 400
  of these, right-signed with unequal D: 24
Delaunay test mesh: wrong-signed boundary edges 7
Rough inputs: T 1273 K, n_i 7e+18 cm^-3, E_a 3.5 eV
Hole ratio p/n_i, field factor: 1.074, 1.071
Extrinsic factor on D at C0: 1.150
  time of minimum then: 19.47 s
Damage factor on D (rough input): 100
  time of minimum then: 0.224 s
Factor on D for +10 K: 1.282
Oxide D (rough input): 3.0e-04 nm^2/s
Segregation C_Si/C_oxide (rough input): 0.3
Oxide uptake by 22.4 s, all sides: 6.9 % of dose
Minimum C_B/C0 with this loss: -0.06819
Atoms in pulse, 1000 nm width: 133
  relative counting noise: 8.7 %
```
